# Temperature coefficient of the 4H-SiC MOSFET threshold voltage: a program that tests the result

```python
"""
Temperature coefficient of the threshold of an n-channel 4H-SiC MOSFET.

Result under test (energies in eV, potentials in V, threshold at n_surface = NA):
  VT  = B - zs + Qd/C + q*Nit/C
  VT' = B' - zs' + Qd/(2*psi*C)*psi' - (q/C)*Int D f(1-f)(e+1.5kT)/(kT^2) de
zs: conduction edge minus Fermi level at the surface; zp: Fermi level minus
valence edge in the bulk; psi: band bending; Qd: depletion charge; C: oxide
capacitance; D(e): acceptor-like traps at depth e below the conduction edge;
f: their occupation; B: gate work function minus electron affinity (B'=0 here).
Material values are rough typical ones. Lengths are in cm unless named.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, me, hbar = const.e, const.k, const.m_e, const.hbar
k = kB / q
EPS0 = const.epsilon_0 / 100
EPS_S, EPS_OX = 9.7 * EPS0, 3.9 * EPS0
T_OX = 50e-7
COX = EPS_OX / T_OX
NA, E_ACC, G_ACC = 1e17, 0.20, 4
OFFSET = 0.40
M1, M2, MZ, VALLEYS, M_HOLE = 0.57, 0.31, 0.33, 3, 1.0
M_E = (M1 * M2 * MZ) ** (1 / 3)
D_FLAT, D_EDGE, TAIL, WINDOW = 1e11, 4e12, 0.15, 1.6
T0 = 300.0
x_gauss, w_gauss = np.polynomial.legendre.leggauss(400)
depth = 0.5 * WINDOW * (x_gauss + 1)
weight = 0.5 * WINDOW * w_gauss


def band_density(T, mass, valleys=1):
    return 2 * valleys * (mass * me * kB * T / (2 * np.pi * hbar**2)) ** 1.5 * 1e-6


def Nc(T):
    return band_density(T, M_E, VALLEYS)


def Nv(T):
    return band_density(T, M_HOLE)


def gap(T):
    return 3.29 - 6.5e-4 * T**2 / (T + 1300)


def gap_slope(T):
    return -6.5e-4 * T * (T + 2600) / (T + 1300) ** 2


def trap_density(e):
    return D_FLAT + D_EDGE * np.exp(-e / TAIL)


def slope(function, T, h=0.25):
    return (function(T + h) - function(T - h)) / (2 * h)


# ---- derived formulas ----
def holes(T):
    b = G_ACC / Nv(T) * np.exp(E_ACC / (k * T))
    return 2 * NA / (1 + np.sqrt(1 + 4 * b * NA))


def threshold(T, ns=NA, eps=EPS_S, trap_g=1):
    zs = k * T * np.log(Nc(T) / ns)
    zp = k * T * np.log(Nv(T) / holes(T))
    psi = gap(T) - zs - zp
    Qd = np.sqrt(2 * q * eps * NA * psi)
    f = 1 / (1 + trap_g * Nc(T) / ns * np.exp(-depth / (k * T)))
    Nit = np.sum(weight * trap_density(depth) * f)
    return OFFSET - zs + (Qd + q * Nit) / COX, zs, zp, psi, Qd, Nit, f


def slopes(T):
    _, zs, zp, psi, Qd, _, f = threshold(T)
    i = holes(T) / NA
    dzs = zs / T + 1.5 * k
    dzp = zp / T + 1.5 * k - (1 - i) / (2 - i) * (E_ACC / T + 1.5 * k)
    dpsi = gap_slope(T) - dzs - dzp
    dep = Qd / (2 * psi * COX) * dpsi
    kernel = f * (1 - f) * (depth + 1.5 * k * T) / (k * T**2)
    trap = -q / COX * np.sum(weight * trap_density(depth) * kernel)
    return dict(dzs=dzs, dzp=dzp, dpsi=dpsi, dep=dep, trap=trap,
                total=-dzs + dep + trap, kernel=kernel)


# ---- direct calculation from the definitions, valence edge of bulk at zero ----
def direct(T, full_poisson=False):
    kT = k * T

    def imbalance(EF):
        ionized = NA / (1 + G_ACC * np.exp((E_ACC - EF) / kT))
        return np.log(Nv(T)) - EF / kT - np.log(ionized)

    EF = brentq(imbalance, 0.0, 1.5, xtol=1e-14, rtol=1e-14)

    def excess(bend):
        return np.log(Nc(T)) - (gap(T) - bend - EF) / kT - np.log(NA)

    bend = brentq(excess, 0.0, gap(T), xtol=1e-14, rtol=1e-14)
    if full_poisson:
        v = 0.5 * bend * (x_gauss + 1)
        p = Nv(T) * np.exp(-(EF + v) / kT)
        n = Nc(T) * np.exp(-(gap(T) - v - EF) / kT)
        ion = NA / (1 + G_ACC * np.exp((E_ACC - v - EF) / kT))
        area = np.sum(0.5 * bend * w_gauss * (ion + n - p))
        Qs = np.sqrt(2 * q * EPS_S * area)
    else:
        Qs = np.sqrt(2 * q * EPS_S * NA * bend)
    level = gap(T) - bend - depth
    occupation = 1 / (1 + np.exp((level - EF) / kT))
    trapped = np.sum(weight * trap_density(depth) * occupation)
    flat_band = OFFSET - (gap(T) - EF)
    VT = flat_band + bend + (Qs + q * trapped) / COX
    return VT, EF, bend, Qs, trapped, occupation


VT, zs, zp, psi, Qd, Nit, f = threshold(T0)
s = slopes(T0)
kT = k * T0
ion = holes(T0) / NA

for T in (300.0, 375.0, 450.0):
    a, d = slopes(T), direct(T)
    assert np.isclose(threshold(T)[0], d[0], rtol=1e-9)
    assert np.isclose(a["total"], slope(lambda t: direct(t)[0], T), rtol=1e-4)
    assert np.isclose(a["dzp"], slope(lambda t: direct(t)[1], T), rtol=1e-4)
    assert np.isclose(a["dpsi"], slope(lambda t: direct(t)[2], T), rtol=1e-4)
    assert np.isclose(a["dep"], slope(lambda t: direct(t)[3], T) / COX, rtol=1e-4)
    assert np.isclose(a["trap"], q * slope(lambda t: direct(t)[4], T) / COX,
                      rtol=1e-4)

# Every trap depth empties on heating, at the predicted rate.
rate = slope(lambda t: direct(t)[5], T0)
shallow = depth < 0.6
assert np.all(rate[shallow] < 0)
assert np.allclose(rate[shallow], -s["kernel"][shallow], rtol=1e-3, atol=1e-10)
# A flat trap density obeys the sharp-step law up to band-edge truncation.
assert np.isclose(np.sum(weight * s["kernel"]), s["dzs"], rtol=2e-3)


# Bulk potential from the intrinsic density and the directly found Fermi level.
def ln_ni(T):
    return 0.5 * np.log(Nc(T) * Nv(T)) - gap(T) / (2 * k * T)


def bulk_potential(T):
    return k * T * (np.log(Nv(T)) - direct(T)[1] / (k * T) - ln_ni(T))


phiB = bulk_potential(T0)
phiS = kT * (np.log(NA) - ln_ni(T0))
dphiB = gap_slope(T0) / 2 - s["dzp"] + 0.5 * k * np.log(Nv(T0) / Nc(T0))
assert np.isclose(dphiB, slope(bulk_potential, T0), rtol=1e-4)
assert np.isclose(phiB + phiS, direct(T0)[2], rtol=1e-9)

# Sensitivity to the density chosen as threshold criterion.
Cd = Qd / (2 * psi)
Cit = q * np.sum(weight * trap_density(depth) * f * (1 - f)) / kT
efold = kT * (1 + (Cd + Cit) / COX)
h = 1e-3
numeric = (threshold(T0, NA * np.exp(h))[0]
           - threshold(T0, NA * np.exp(-h))[0]) / (2 * h)
assert np.isclose(efold, numeric, rtol=1e-4)

# Depletion approximation against the full first integral of Poisson's equation.
psi_eff = psi + kT * (1 - ion + np.log(ion))
Q_full = direct(T0, True)[3]
assert np.isclose(Q_full, np.sqrt(2 * q * EPS_S * NA * psi_eff), rtol=1e-6)
full_slope = slope(lambda t: direct(t, True)[0], T0)


# Quantum confinement in a triangular well, at equal inversion sheet density.
zeros = -ai_zeros(200)[0]


def confinement(T, field):
    scale = (hbar**2 / (2 * MZ * me)) ** (1 / 3) * (q * field * 100) ** (2 / 3) / q
    levels = zeros * scale
    n2d = VALLEYS * np.sqrt(M1 * M2) * me * kB * T / (np.pi * hbar**2) * 1e-4
    quantum = n2d * np.sum(np.exp(-levels / (k * T)))
    return levels[0], Nc(T) * k * T / field / quantum


assert 1 < confinement(T0, 3e3)[1] < 1.05


def confined_threshold(T):
    field = threshold(T)[4] / EPS_S
    return threshold(T, NA * confinement(T, field)[1])[0]


field_s = Qd / EPS_S
E1, ratio = confinement(T0, field_s)
confined_slope = slope(confined_threshold, T0)
sheet_slope = slope(lambda t: threshold(t, NA * T0 / t)[0], T0)
eps_slope = slope(lambda t: threshold(t, eps=EPS_S * (1 + 1e-4 * (t - T0)))[0], T0)
g2_slope = slope(lambda t: threshold(t, trap_g=2)[0], T0)
dzp_full = k * np.log(Nv(T0) / NA) + 1.5 * k
dep_full_ion = (np.sqrt(2 * q * EPS_S * NA
                * (gap(T0) - zs - kT * np.log(Nv(T0) / NA))) / COX
                / (2 * (gap(T0) - zs - kT * np.log(Nv(T0) / NA)))
                * (gap_slope(T0) - s["dzs"] - dzp_full))
window_slope = q * trap_density(WINDOW) * abs(gap_slope(T0)) / COX

BARRIER, M_OX, SIGMA = 2.7, 0.42, 1e-16
F_ox = (Qd + q * Nit) / EPS_OX
F_on = F_ox + (18 - VT) / T_OX


def tunnel_exponent(F):
    return (4 * np.sqrt(2 * M_OX * me) * (BARRIER * q) ** 1.5
            / (3 * hbar * q * F * 100))


speed = np.sqrt(8 * kB * T0 / (np.pi * M_E * me)) * 100
capture = 1 / (SIGMA * speed * NA)
kappa = np.sqrt(2 * M_OX * me * BARRIER * q) / hbar * 1e-9
reach = np.log(1 / capture) / (2 * kappa)


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}")


m = 1e3
print(f"Inputs: oxide {T_OX*1e7:.0f} nm, NA {NA:.1e} cm^-3, B {OFFSET:.2f} eV")
print(f"Acceptor level {E_ACC:.2f} eV, degeneracy {G_ACC}; "
      f"permittivities {EPS_S/EPS0:.1f}, {EPS_OX/EPS0:.1f}")
print(f"Electron masses {M1}, {M2}, {MZ} (c axis), valleys {VALLEYS}; hole {M_HOLE}")
print(f"Traps: flat {D_FLAT:.1e}, edge {D_EDGE:.1e} cm^-2 eV^-1, "
      f"tail {TAIL} eV, window {WINDOW} eV")
print(f"Nc, Nv at 300 K: {Nc(T0):.3e}, {Nv(T0):.3e} cm^-3")
show("Gap at 300 K", gap(T0), "eV", ".4f")
show("Gap slope", m * gap_slope(T0), "meV/K")
show("Oxide capacitance", COX * 1e9, "nF/cm2", ".2f")
show("Ionized fraction in bulk", ion, "(no unit)", ".4f")
show("zs", zs, "eV", ".4f")
show("zp", zp, "eV", ".4f")
print(f"Bulk potential phiB {phiB:.4f} V, phiS {phiS:.4f} V")
show("Band bending at threshold", psi, "V", ".4f")
show("Depletion charge", Qd * 1e6, "uC/cm2", ".4f")
show("Filled traps", Nit, "cm^-2", ".3e")
print(f"Voltage from depletion {Qd/COX:.3f} V, from traps {q*Nit/COX:.3f} V")
show("Slope of zs", m * s["dzs"], "meV/K")
show("Slope of zp", m * s["dzp"], "meV/K")
show("Slope of phiB", m * dphiB, "mV/K")
show("Slope of band bending", m * s["dpsi"], "mV/K")
show("Cd/C", Cd / COX, "(no unit)")
show("Cit/C", Cit / COX, "(no unit)")
show("Band term of VT slope", -m * s["dzs"], "mV/K")
show("Depletion term of VT slope", m * s["dep"], "mV/K")
show("Trap term of VT slope", m * s["trap"], "mV/K")
show("Trap term, sharp-step estimate",
     -m * q * trap_density(zs) * s["dzs"] / COX, "mV/K")
for T in (300.0, 375.0, 450.0):
    print(f"At {T:.0f} K: VT {threshold(T)[0]:.3f} V, "
          f"slope {m*slopes(T)['total']:.3f} mV/K")
show("Direct numerical slope at 300 K", m * slope(lambda t: direct(t)[0], T0), "mV/K")
show("Mean slope 300 to 450 K", m * (threshold(450.)[0] - VT) / 150, "mV/K")
show("Depletion term if bulk fully ionized", m * dep_full_ion, "mV/K")
show("VT change per e-fold of criterion density, no inversion charge", m * efold, "mV", ".1f")
show("VT slope, full Poisson charge", m * full_slope, "mV/K")
show("VT slope, criterion density falling as 1/T", m * sheet_slope, "mV/K")
show("Surface field", field_s * 1e-6, "MV/cm")
show("Lowest confined level", m * E1, "meV", ".1f")
show("Classical/quantum sheet density at equal zs", ratio, "(no unit)", ".2f")
show("VT shift from confinement", confined_threshold(T0) - VT, "V")
show("VT slope with confinement", m * confined_slope, "mV/K")
show("VT slope, permittivity rising 1e-4 per K (assumed)", m * eps_slope, "mV/K")
show("Extra slope if conduction edge takes all gap change", m * gap_slope(T0), "mV/K")
show("VT slope, trap degeneracy 2", m * g2_slope, "mV/K")
show("Slope size if trap window follows whole gap change", m * window_slope, "mV/K")
show("Degeneracy shift of zs", m * kT * NA / (np.sqrt(8) * Nc(T0)), "meV", ".4f")
print(f"Oxide field: threshold {F_ox*1e-6:.2f}, 18 V gate {F_on*1e-6:.2f} MV/cm")
print(f"Tunnelling exponents there: {tunnel_exponent(F_ox):.0f}, "
      f"{tunnel_exponent(F_on):.0f} (barrier {BARRIER} eV, mass {M_OX})")
print(f"Interface capture time {capture*1e9:.2f} ns (cross-section {SIGMA:.0e} cm2)")
show("Oxide-trap depth reached in 1 s", reach, "nm", ".2f")
show("VT shift per 1e11 cm^-2 trapped electrons", m * q * 1e11 / COX, "mV", ".1f")
print("every check passed")
```

Running it gives:

```
Inputs: oxide 50 nm, NA 1.0e+17 cm^-3, B 0.40 eV
Acceptor level 0.20 eV, degeneracy 4; permittivities 9.7, 3.9
Electron masses 0.57, 0.31, 0.33 (c axis), valleys 3; hole 1.0
Traps: flat 1.0e+11, edge 4.0e+12 cm^-2 eV^-1, tail 0.15 eV, window 1.6 eV
Nc, Nv at 300 K: 1.818e+19, 2.509e+19 cm^-3
Gap at 300 K: 3.2534 eV
Gap slope: -0.221 meV/K
Oxide capacitance: 69.06 nF/cm2
Ionized fraction in bulk: 0.1524 (no unit)
zs: 0.1345 eV
zp: 0.1915 eV
Bulk potential phiB 1.4394 V, phiS 1.4880 V
Band bending at threshold: 2.9275 V
Depletion charge: 0.2838 uC/cm2
Filled traps: 4.030e+11 cm^-2
Voltage from depletion 4.110 V, from traps 0.935 V
Slope of zs: 0.578 meV/K
Slope of zp: 0.402 meV/K
Slope of phiB: -0.499 mV/K
Slope of band bending: -1.201 mV/K
Cd/C: 0.702 (no unit)
Cit/C: 4.146 (no unit)
Band term of VT slope: -0.578 mV/K
Depletion term of VT slope: -0.843 mV/K
Trap term of VT slope: -2.231 mV/K
Trap term, sharp-step estimate: -2.320 mV/K
At 300 K: VT 5.310 V, slope -3.652 mV/K
At 375 K: VT 5.048 V, slope -3.347 mV/K
At 450 K: VT 4.806 V, slope -3.111 mV/K
Direct numerical slope at 300 K: -3.652 mV/K
Mean slope 300 to 450 K: -3.359 mV/K
Depletion term if bulk fully ionized: -0.977 mV/K
VT change per e-fold of criterion density, no inversion charge: 151.2 mV
VT slope, full Poisson charge: -3.500 mV/K
VT slope, criterion density falling as 1/T: -4.156 mV/K
Surface field: 0.330 MV/cm
Lowest confined level: 117.2 meV
Classical/quantum sheet density at equal zs: 9.40 (no unit)
VT shift from confinement: 0.380 V
VT slope with confinement: -5.164 mV/K
VT slope, permittivity rising 1e-4 per K (assumed): -3.446 mV/K
Extra slope if conduction edge takes all gap change: -0.221 mV/K
VT slope, trap degeneracy 2: -3.641 mV/K
Slope size if trap window follows whole gap change: 0.051 mV/K
Degeneracy shift of zs: 0.0503 meV
Oxide field: threshold 1.01, 18 V gate 3.55 MV/cm
Tunnelling exponents there: 195, 55 (barrier 2.7 eV, mass 0.42)
Interface capture time 5.79 ns (cross-section 1e-16 cm2)
Oxide-trap depth reached in 1 s: 1.74 nm
VT shift per 1e11 cm^-2 trapped electrons: 232.0 mV
every check passed
```
